# Setting the tracer correlation factor for silicon vacancies in cubic SiC

In a model of cubic SiC held at 2300 K for 100 h, each silicon atom makes on average 1590 jumps of 0.3083 nm. If successive jumps were independent, the root-mean-square displacement along one axis would be 7.10 nm. It is 6.27 nm. The jump rate, the jump length and the time are the same in both figures; what differs is a number that must be supplied when a computed migration barrier is turned into a tracer diffusivity, the correlation factor $f$.

An electronic-structure calculation gives the energies of a vacancy and of the saddle point between two sites. The conversion to a diffusivity also needs a value of $f$, which can be entered directly or computed, for example from a random walk of chosen length. This guide derives the value for the silicon sublattice, $f=0.7815$, shows how long the walk must be, and identifies cases that need another value.

## What the factor multiplies

The silicon atoms form a face-centred-cubic (fcc) lattice with jump length $d=a/\sqrt2$, where $a$ is the cubic lattice parameter. A vacancy exchanges with each of its 12 silicon neighbours at rate $w$. One rate suffices because the site symmetry connects all the hops. In units of $a/2$, start from the hop $(1,1,0)$. Threefold rotations permute the components cyclically, and twofold rotations reverse two signs at a time. Together they produce all 12 vectors of the type $(\pm1,\pm1,0)$. The carbon atoms remove inversion from the crystal, but a network of equal hops between silicon sites still has the full fcc symmetry.

A tagged atom, the tracer, makes jumps $\mathbf u_1,\dots,\mathbf u_n$. Its mean square displacement is

$$\langle R^2\rangle=nd^2+2\sum_{i<j}\langle\mathbf u_i\cdot\mathbf u_j\rangle ,\qquad f=\lim_{n\to\infty}\frac{\langle R^2\rangle}{nd^2}.$$

Let $c_V$ be the fraction of silicon sites that are vacant, with $c_V\ll1$. Each of the tracer's 12 neighbours is vacant with probability $c_V$, so in time $\tau$ it makes $n=12wc_V\tau$ jumps. Equating $\langle R^2\rangle=6D^*\tau$ to $fnd^2$ gives

$$D^*=2f c_V w d^2=f c_V D_V,\qquad D_V=2wd^2 .$$

Here $D_V$ is the diffusivity of the vacancy itself. Its hops are independent in this model, so its own factor is 1. The factor $f$ belongs to the tagged atom. A diffusivity taken from the squared displacements of tagged atoms in a long simulation already contains $f$ and must not be multiplied by it again. The factor it contains is that of the simulated cell, which for a small periodic cell can differ from the infinite-lattice value.

## Reduction to one angle

When the tracer has jumped by $\mathbf u$, the vacancy sits behind it, at $-\mathbf u$. What follows depends on this position and not on earlier jumps. If the vacancy wanders off for good, the next jump is caused by another vacancy arriving from far away, with no preferred side, and its mean vector is zero.

A twofold rotation about $\mathbf u$ leaves the network and the vacancy's position unchanged but reverses every vector perpendicular to $\mathbf u$. The mean next jump is therefore parallel to $\mathbf u$:

$$E[\mathbf u_{i+1}\,|\,\mathbf u_i]=t\,\mathbf u_i,\qquad t=\langle\cos\theta\rangle ,$$

where non-returning vacancies contribute zero to $t$. Repeating the argument gives $\langle\mathbf u_i\cdot\mathbf u_{i+m}\rangle=d^2t^m$. There are $n-m$ pairs separated by $m$ jumps, so

$$f=\lim_{n\to\infty}\left[1+2\sum_{m=1}^{n-1}\left(1-\frac mn\right)t^m\right]=1+\frac{2t}{1-t}=\frac{1+t}{1-t}.$$

Among the jumps that the same vacancy can cause next, the reversal of the last one is the most likely. The sums below show that $t$ is negative, so $f<1$.

## The walk and its length

Put the tracer at the origin and the vacancy at $\mathbf s=-\mathbf u$. Let $p_k(\mathbf r)$ be the probability that after $k$ steps the vacancy is at $\mathbf r$ and has not yet exchanged with the tracer. Then $p_0(\mathbf r)=\delta_{\mathbf r,\mathbf s}$ and

$$p_{k+1}(\mathbf r)=\frac1{12}\sum_{\mathbf b}p_k(\mathbf r-\mathbf b)\quad(\mathbf r\ne0),\qquad p_{k+1}(0)=0,$$

where $\mathbf b$ runs over the 12 hops. The tracer jumps towards neighbour $\mathbf n$ at step $k+1$ with probability $p_k(\mathbf n)/12$. The cosine of that jump with the previous one is $\mathbf n\cdot\mathbf u/d^2=-\mathbf n\cdot\mathbf s/d^2$. After $N$ steps the estimate is

$$t_N=-\frac1{12}\sum_{k=0}^{N-1}\sum_{\mathbf n}\frac{\mathbf n\cdot\mathbf s}{d^2}\,p_k(\mathbf n).$$

This propagates probabilities, so it has no sampling noise. It needs no large box either. In coordinates along the three primitive vectors, a hop changes each coordinate by at most one. A path that starts and ends beside the tracer within $N-1$ hops reaches at most $1+(N-1)/2$, and a box of that half-width loses nothing that counts.

One step gives $t_1=-1/12$ and $f=11/13=0.846$: immediate reversal alone accounts for most of the effect. After 100 steps the probabilities are:

| $\cos\theta$ | neighbours | probability of each |
|---:|---:|---:|
| $-1$ | 1 | 0.10252 |
| $-0.5$ | 4 | 0.01920 |
| $0$ | 2 | 0.00966 |
| $0.5$ | 4 | 0.00681 |
| $1$ | 1 | 0.00478 |

Hence

$$t_{100}=-0.10252-2(0.01920)+2(0.00681)+0.00478=-0.1225,$$

which gives $f=0.8775/1.1225=0.7817$. The probabilities add up to 0.2307, the chance that the vacancy exchanges with the tracer again within 100 steps. In most histories it has not done so by then.

## The infinite-lattice value

The limit $N\to\infty$ can be taken analytically because the removal at the origin does not affect the cosine sum. Define the odd part $q_k(\mathbf r)=p_k(\mathbf r)-p_k(-\mathbf r)$. Since $\mathbf n\cdot\mathbf s$ is odd in $\mathbf n$,

$$\sum_{\mathbf n}(\mathbf n\cdot\mathbf s)p_k(\mathbf n)=\frac12\sum_{\mathbf n}(\mathbf n\cdot\mathbf s)q_k(\mathbf n).$$

Removal subtracts a term located at $\mathbf r=0$. That term is even and cancels in $q_k$, so $q_k$ evolves as in a free walk. In the sum, $p_k(\mathbf n)$ may be replaced by $P_k(\mathbf n-\mathbf s)$, the probability that a free walk is displaced by $\mathbf n-\mathbf s$ after $k$ steps.

Use units of $a/2$, so that $d^2=2$, and let $\langle\cdot\rangle$ denote the average over $\boldsymbol\kappa=(x,y,z)$ with each component in $[-\pi,\pi]$. One hop multiplies the Fourier transform of the probability by

$$\lambda=\frac1{12}\sum_{\mathbf b}e^{i\boldsymbol\kappa\cdot\mathbf b}=\frac{\cos x\cos y+\cos y\cos z+\cos z\cos x}{3},$$

because the four hops in each coordinate plane add up to $4\cos x\cos y$ or its permutation. Thus $P_k(\mathbf r)=\langle\lambda^ke^{i\boldsymbol\kappa\cdot\mathbf r}\rangle$. Write $t=-\sum_k a_k$ with

$$a_k=\frac1{24}\sum_{\mathbf n}(\mathbf n\cdot\mathbf s)\left\langle\lambda^ke^{i\boldsymbol\kappa\cdot\mathbf n}e^{-i\boldsymbol\kappa\cdot\mathbf s}\right\rangle .$$

The terms $\mathbf n$ and $-\mathbf n$ combine to give $\sum_{\mathbf n}\mathbf n\,e^{i\boldsymbol\kappa\cdot\mathbf n}=i\mathbf S$, with $\mathbf S=\sum_{\mathbf n}\mathbf n\sin(\boldsymbol\kappa\cdot\mathbf n)$. In

$$i\,\mathbf s\cdot\mathbf S\,e^{-i\boldsymbol\kappa\cdot\mathbf s}=i\,\mathbf s\cdot\mathbf S\cos(\boldsymbol\kappa\cdot\mathbf s)+\mathbf s\cdot\mathbf S\sin(\boldsymbol\kappa\cdot\mathbf s)$$

the first term is odd in $\boldsymbol\kappa$ and averages to zero. All 12 starting sites give the same $a_k$, so we may average over them. Since $\sum_{\mathbf s}\mathbf s\sin(\boldsymbol\kappa\cdot\mathbf s)=\mathbf S$,

$$a_k=\frac1{24}\cdot\frac1{12}\langle\lambda^k|\mathbf S|^2\rangle=\frac1{288}\langle\lambda^k|\mathbf S|^2\rangle .$$

The four neighbours in the $xy$ plane contribute $2[\sin(x+y)+\sin(x-y)]=4\sin x\cos y$ to $S_x$, and those in the $xz$ plane contribute $4\sin x\cos z$. Hence $S_x=4\sin x(\cos y+\cos z)$. The three components have equal averages, and $3\times16/288=1/6$:

$$a_k=\frac16\left\langle\lambda^k\sin^2x(\cos y+\cos z)^2\right\rangle .$$

For $k=0$ this is $\frac16\cdot\frac12\cdot1=\frac1{12}$, the immediate reversal found above. Summing the geometric series gives

$$t=-\frac16\left\langle\frac{\sin^2x(\cos y+\cos z)^2}{1-\lambda}\right\rangle=-0.122680,$$

$$f=\frac{0.877320}{1.122680}=0.78145 .$$

At $(0,0,0)$ and $(\pi,\pi,\pi)$ the denominator vanishes, but so does the numerator, and the ratio stays finite with a limit that depends on direction. A midpoint mesh of spacing $h$ avoids both points. The mesh treats $x$, $y$ and $z$ alike, so its average $T_h$ is unchanged if the integrand is first averaged over their permutations. With $\boldsymbol\kappa$ measured from either point, that averaged ratio tends to $\frac13\cdot4\kappa^2/(\kappa^2/3)=4$ in every direction, so the error of order $h^3$ that a direction-dependent limit could cause is absent. The next terms are of order $\kappa^2$ and do depend on direction; in cells of volume $h^3$ they leave an error of order $h^5$. The program's comment allows for an error of order $h^3$, and the program accordingly uses the combination $(8T_{h/2}-T_h)/7$, which would remove one. Its weights add up to 1, so it has the same limit, also with an error of order $h^5$. Its value from 40 and 80 points per half-axis agreed with that from 60 and 120 to within $10^{-6}$ in $t$.

A test that uses neither $t$ nor the angle formula starts from the definition. A vacancy walks on an open lattice and every atom it displaces is followed. Each step is one atomic jump, so $\sum_i|R_i|^2$ divided by $d^2$ and by the number of steps estimates $f$. Sixty walks of 50,000 steps gave $0.7810\pm0.0004$ (standard error), about one standard error from the integral.

## How many steps to request

For large $k$, $\lambda^k$ is appreciable only where $|\lambda|$ is close to 1. The value $\lambda=-1$ would need all three cosine products to equal $-1$, which is impossible because their product is a square. There remain the neighbourhoods of $(0,0,0)$ and $(\pi,\pi,\pi)$. They contribute equally, since a shift of all components by $\pi$ leaves the integrand unchanged. Near the origin $\lambda\simeq1-\kappa^2/3$ and $\sin^2x(\cos y+\cos z)^2\simeq4x^2$, so

$$a_k\simeq2\cdot\frac16\cdot\frac1{(2\pi)^3}\int4x^2e^{-k\kappa^2/3}\,d^3\kappa .$$

The Gaussian has integral $(3\pi/k)^{3/2}$ and mean $x^2$ equal to $3/(2k)$. Therefore

$$a_k\simeq\frac43\cdot\frac3{2k}\cdot\frac{(3\pi/k)^{3/2}}{8\pi^3}=A\,k^{-5/2},\qquad A=2\left(\frac3{4\pi}\right)^{3/2}=0.2333 .$$

Replacing the sum over the missing steps by an integral from $N-\frac12$ gives

$$t-t_N\simeq-\frac{2A}3\left(N-\frac12\right)^{-3/2}.$$

At $N=100$ this is $-1.567\times10^{-4}$, against a true remainder of $-1.523\times10^{-4}$. The 3% difference is within the 5% required in the test. The next terms in the expansion about $\boldsymbol\kappa=0$ carry two more powers of $\kappa$, hence another factor $1/k$, and leave an error of order $N^{-5/2}$ after the correction.

| $N$ | $f$ from $t_N$ | with remainder added |
|---:|---:|---:|
| 1 | 0.84615 | 0.31300 |
| 10 | 0.78789 | 0.77944 |
| 30 | 0.78286 | 0.78131 |
| 100 | 0.78169 | 0.78144 |

The first row shows the limit of the correction: it is a large-$N$ result and spoils the answer at $N=1$. For the uncorrected walk, $df/dt=2/(1-t)^2=1.59$, so the error in $f$ is about $1.59\times0.1555\,N^{-3/2}=0.25\,N^{-3/2}$. An error of 0.001 needs about 40 steps. With the remainder added, 30 steps already come within 0.0002. The work grows roughly as $N^4$, from $N$ steps in a volume proportional to $N^3$, so adding the remainder is cheaper than lengthening the walk.

## When the vacancy can disappear

Suppose the vacancy survives each step with probability $\sigma$, wherever it is. A tracer jump at step $k+1$ then carries the weight $\sigma^{k+1}$, and

$$t(\sigma)=-\sum_k\sigma^{k+1}a_k=-\frac16\left\langle\frac{\sigma\sin^2x(\cos y+\cos z)^2}{1-\sigma\lambda}\right\rangle .$$

At $\sigma=0.9$ the walk and the integral both give $-0.100301$. The derivative of $\sigma/(1-\sigma\lambda)$ is $1/(1-\sigma\lambda)^2>0$, so greater survival makes $t$ more negative and $f$ smaller. For small $\sigma$ the first term dominates, $t\simeq-\sigma/12$ and $f\simeq1-\sigma/6$.

This matters in SiC because a carbon neighbour can move into the silicon vacancy, leaving a carbon antisite beside a carbon vacancy. Both barriers, and which of the two configurations is more stable, depend on the charge state and hence on the doping. For illustration, take a rough conversion barrier of 2.7 eV, a migration barrier of 3.5 eV and equal attempt frequencies. With four carbon neighbours and $k_BT=0.1982$ eV,

$$\sigma=\frac{12}{12+4e^{(3.5-2.7)/0.1982}}=0.050 .$$

If no converted vacancy returns, $f=0.992$. If every one returns to the same silicon site, the conversion delays the hops but leaves their sequence unchanged, and $f=0.7815$. If some return to the same site and the rest vanish, the effective survival lies between 0.050 and 1, and so $f$ lies between these two values. A pair that reconverts at a different silicon site falls outside this argument and needs a walk that includes the pair's own states.

## When the tracer is not a host atom

Let the tracer exchange with the vacancy at rate $\rho w$, all other rates being unchanged. Keep the same time step and let the vacancy stay put when an exchange is refused. Let $G_\rho(\mathbf n,\mathbf s)$ be the expected number of steps at which the vacancy is found at $\mathbf n$, having started at $\mathbf s$, before it exchanges with the tracer. If exchange is forbidden, $\rho=0$, the visits divide into those before and those after the moment at which an exchange would have occurred:

$$G_0(\mathbf n,\mathbf s)=G_\rho(\mathbf n,\mathbf s)+\frac\rho{12}\sum_{\mathbf m}G_0(\mathbf n,\mathbf m)\,G_\rho(\mathbf m,\mathbf s).$$

Here $\mathbf m$ runs over the tracer's neighbours. By the twofold symmetry used earlier, $\sum_{\mathbf n}\mathbf n\,G_\rho(\mathbf n,\mathbf s)=g_\rho\mathbf s$, with the same $g_\rho$ for every starting neighbour. Multiplying the equation by $\mathbf n$ and summing gives $g_0=g_\rho+(\rho/12)g_0g_\rho$. With $X=g_0/12$,

$$t_\rho=-\frac\rho{12}g_\rho=-\frac{\rho X}{1+\rho X},\qquad f_\rho=\frac{1+t_\rho}{1-t_\rho}=\frac1{1+2\rho X}.$$

Setting $\rho=1$ fixes $2X=(1-f)/f$, and hence

$$f_\rho=\frac1{1+\rho(1-f)/f}.$$

The refusal of exchanges assumed $\rho\le1$. For larger $\rho$, shorten the time step by a factor $m$: every hop probability is divided by $m$ and every expected number of visits is multiplied by $m$, so $t_\rho$ and the formula are unchanged.

For $\rho=0.5$ the formula gives 0.87732 and a modified walk gives 0.87734. The diffusivity is proportional to $\rho f_\rho$. For $\rho\to\infty$ it tends to $1/(1-f)=4.6$ times the host value: a very fast tracer mostly swaps back and forth with the same vacancy, and the host hops then limit its progress. The formula does not cover an impurity that binds the vacancy or alters the neighbouring host rates.

A tracer of mass 30 in a host of mass 28, with rates proportional to the inverse square root of the mass, has $\rho=0.9661$. Its diffusivity is 2.7% lower, a smaller change than the 3.4% in the rate.

## The example in numbers

The inputs, chosen for illustration, are $a=0.436$ nm, an attempt frequency of $10^{13}$ Hz, a migration barrier of 3.5 eV and a vacancy formation free energy of 4.0 eV in undoped material. Calculated formation energies of the silicon vacancy are often considerably higher, which would make the diffusion much slower. With these inputs,

$$w=10^{13}e^{-3.5/0.1982}=2.14\times10^5\ \mathrm{s^{-1}},\qquad c_V=e^{-4.0/0.1982}=1.72\times10^{-9},$$

$$D_V=2wd^2=4.07\times10^{-10}\ \mathrm{cm^2/s},$$

$$D^*=0.7815\,c_VD_V=5.5\times10^{-19}\ \mathrm{cm^2/s}.$$

With $\tau=3.6\times10^5$ s, $12wc_V\tau=1590$ jumps and $\sqrt{2D^*\tau}=6.27$ nm. Without correlation the spread is larger by $1/\sqrt f=1.13$, which is the opening discrepancy. The model assumes equilibrium vacancies supplied by the surface. Without conversion, they arrive over a depth of 1 µm in a time of order $(1\ \mathrm{\mu m})^2/D_V=25$ s, short compared with 100 h. With the conversion barrier of 2.7 eV used above, a vacancy usually converts before it hops. The supply from the surface then depends on converted vacancies returning, and it is slowed by the time they spend converted.

The temperature is typical of sublimation growth of SiC, but it is high for the cubic form, which is commonly deposited at lower temperature and can transform to hexagonal forms when hot. SiC power devices mostly use hexagonal 4H-SiC, where the 12 hops are no longer equivalent; its factor depends on direction and was not computed here. Within the cubic model, the energies and the doping matter more than $f$. An error of 0.1 eV in the summed energies changes $D^*$ by a factor of 1.66. For fully ionized donors of density $N_d$, neutrality and $np=n_i^2$ give $n=N_d/2+\sqrt{N_d^2/4+n_i^2}$. With a rough $n_i=6.5\times10^{18}$ cm$^{-3}$, which assumes a band gap of 1.5 eV at 2300 K, and $N_d=10^{19}$ cm$^{-3}$, $n=1.32\times10^{19}$ cm$^{-3}$. The density of doubly negative vacancies scales as $(n/n_i)^2$ for non-degenerate electrons, a factor of about 4 here; a gap 0.3 eV smaller or larger would make it about 2 or 13. Irreversible conversion would raise $D^*$ by up to 27% at fixed $c_V$. Thermal expansion, with an assumed mean coefficient of $4.5\times10^{-6}$ K$^{-1}$ between 300 and 2300 K, adds 1.8% through $d^2$, and the leading tunnelling correction, $(h\nu/k_BT)^2/24$, adds 0.2% if $\nu$, the magnitude of the imaginary frequency at the saddle point, is taken equal to the attempt frequency. The value of $D^*$ therefore illustrates the arithmetic and is not a prediction for real SiC: raising the assumed formation free energy by 1 eV would lower it by a factor of about 155.

## Choosing the setting

- For a silicon tracer in cubic SiC that exchanges at the same rate as the host atoms, with few vacancies, equal nearest-neighbour hops and no irreversible loss, enter 0.7815. For the vacancy's own diffusivity, enter 1.
- If the factor is computed by a walk, use about 40 steps for an error of 0.001, or 30 steps with the analytic remainder for 0.0002.
- Compare the conversion barrier with the migration barrier before using the fixed value. Slower conversion can matter too: at 2300 K, with equal attempt frequencies, irreversible conversion raises $f$ by about 10% when the barriers are equal and by about 2% when the conversion barrier is 0.4 eV higher. Unless such a shift is negligible for your purpose, find out whether the pair returns to the same site.
- For a tracer that differs in its own exchange rate alone, use $f_\rho$. If it binds the vacancy, repeat the walk with the actual rates, and in the diffusivity replace $c_V$ by the probability that a given site beside the tracer is vacant. The altered rates need only respect the tetrahedral site symmetry, which has no twofold axis along a jump: hops between two neighbours of the tracer can differ according to whether the three sites share a carbon neighbour. The mean next jump then has a part perpendicular to $\mathbf u$, and $(1+t)/(1-t)$ must be replaced by the sum of the correlations over all later jumps. With rates $5w$ and $0.2w$ for these two kinds of hop, $0.2w$ for hops away from the tracer and $w$ for all others, the single-angle formula gives about 0.56 and the full sum about 0.53. If the crystal makes the hops inequivalent, the formula with a single $t$ no longer applies. The displacement correlations must then be summed separately along each axis and over all later jumps, including those caused by other vacancies: where opposite hops from a site differ in rate, the first jump caused by a newly arrived vacancy can have a nonzero mean.

The numerical output below lists the main values, several of them to more digits.

## Table of computed values

```
mean cosine t, infinite lattice: -0.122680
correlation factor f, infinite lattice: 0.781451
tail amplitude 2(3/4pi)^(3/2): 0.2333
N=  1 steps: f raw 0.846154, with tail 0.312999
N= 10 steps: f raw 0.787888, with tail 0.779438
N= 30 steps: f raw 0.782855, with tail 0.781314
N=100 steps: f raw 0.781693, with tail 0.781444
remainder of t at N=100: true -1.523e-04, tail -1.567e-04
cos -1.0: 1 sites, probability each (100 steps) 0.10252
cos -0.5: 4 sites, probability each (100 steps) 0.01920
cos  0.0: 2 sites, probability each (100 steps) 0.00966
cos  0.5: 4 sites, probability each (100 steps) 0.00681
cos  1.0: 1 sites, probability each (100 steps) 0.00478
total return probability within 100 steps: 0.2307
direct simulation: f = 0.7810 +- 0.0004 (standard error)
direct simulation size: 60 walks of 50000 steps
survival 0.9: t walk -0.100301, integral -0.100301
rate ratio 0.5: f walk 0.87734, formula 0.87732
temperature: 2300 K, kT = 0.1982 eV
lattice parameter: 0.436 nm, jump length 0.3083 nm
attempt frequency: 1.0e+13 Hz, migration barrier 3.5 eV
formation free energy: 4.0 eV, time 100 h
hop rate per direction: 2.142e+05 1/s
vacancy site fraction: 1.719e-09
vacancy diffusivity: 4.071e-10 cm2/s
tracer diffusivity: 5.468e-19 cm2/s
tracer diffusivity if f were 1: 6.997e-19 cm2/s
tracer jumps per atom: 1590
tracer spread sqrt(2Dt): 6.27 nm; if f were 1: 7.10 nm
time for vacancies to fill 1 um: 24.6 s
0.1 eV energy error: factor 1.66 in D
rough Nc, Nv at 300 K: 1.5e+19, 1.2e+19 cm-3; hot gap 1.5 eV
intrinsic density: 6.47e+18 cm-3; with 1e+19 donors 1.32e+19 cm-3
doping factor for doubly negative vacancy: 4.15
conversion barrier: 2.7 eV, survival per step 0.0503
f if converted vacancies never return: 0.9916
tracer mass 30 against 28: rate ratio 0.9661, D change -2.67 %
thermal expansion 4.5e-06 1/K: D change 1.81 %
tunnelling (Wigner): D change 0.18 %
```
